# The root law for s–p mixing and parity violation in heavy radicals: verification in Python

```python
"""
Result under test: for one sigma electron near a heavy nucleus,
  |a_s a_p| = sqrt((A - rho A_d) A_d) / (2 |g mu_N| alpha^2 Z sqrt(k_s k_d)),
and the parity-violating constants are fixed nuclear factors times a_s a_p.
A, A_d      : isotropic and dipolar hyperfine couplings
a_s, a_p    : envelope amplitudes of the s and p_sigma waves (1/bohr)
k_s, k_i    : isotropic coupling factors of the s and p waves
k_d, rho    : dipolar factor of the p wave, and k_i/k_d
E_eff       : effective field on an electron electric dipole moment
W_a, W_S    : nuclear-spin-dependent and scalar-pseudoscalar constants
Algebra is in atomic units. Spinors carry P/r and iQ/r radial functions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import gamma as gamma_fn, jv, jvp

alpha = const.fine_structure
c = 1.0 / alpha
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
mu_n = 0.5 * const.m_e / const.m_p
hbar_c = const.hbar * const.c / const.e * 1e10
fermi_gev = const.physical_constants["Fermi coupling constant"][0]
fermi_ev = fermi_gev * 1e-18 * hbar_c**3
fermi = fermi_ev / (hartree * bohr**3)


def root_gamma(kappa, Z):
    return np.sqrt(kappa**2 - (alpha * Z)**2)


def radial(kappa, x, Z):
    """Zero-energy Coulomb functions with unit outer envelope amplitude."""
    order = 2 * root_gamma(kappa, Z)
    bessel = jv(order, x)
    slope = jvp(order, x)
    P = np.sign(kappa) * (kappa * bessel - x * slope / 2) / np.sqrt(2 * Z)
    Q = np.sign(kappa) * alpha * np.sqrt(Z / 2) * bessel
    return P, Q


def coupling_factors(Z):
    g1, g2 = root_gamma(1, Z), root_gamma(2, Z)
    G = g1 * (4 * g1**2 - 1)
    h11 = 1 / G
    h33 = -5 / (g2 * (4 * g2**2 - 1))
    overlap = gamma_fn(g1 + g2 - 1) / (
        4 * gamma_fn(2 + g2 - g1) * gamma_fn(g1 + g2 + 2)
        * gamma_fn(2 + g1 - g2))
    h13 = 16 * overlap
    k_s = 2 / G
    k_i = -2 / 27 * (h11 + 4 * h33 + 4 * h13)
    k_d = 2 / 135 * (10 * h11 + 4 * h33 - 5 * h13)
    return k_s, k_i, k_d


def mixing_from_couplings(A, A_d, g, Z):
    k_s, k_i, k_d = coupling_factors(Z)
    root = np.sqrt((A - k_i / k_d * A_d) * A_d)
    return root / (2 * abs(g) * mu_n * alpha**2 * Z * np.sqrt(k_s * k_d))


def contact_density(Z, R):
    g = root_gamma(1, Z)
    return 3 * (2 * Z * R)**(2 * g) / (
        4 * np.pi * R**2 * (2 * g + 1) * gamma_fn(2 * g + 1)**2)


def parity_constants(product, Z, R):
    g = root_gamma(1, Z)
    field = 4 / np.sqrt(3) * alpha**2 * Z**3 * product / (g * (4 * g**2 - 1))
    common = fermi / np.sqrt(2) * 4 / np.sqrt(3) * alpha * product
    common *= contact_density(Z, R)
    return field, common * (2 * g + 1) / 3, common * Z * g


# Angular grid, exact for all polynomial products needed here
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(8)
phi_nodes = np.arange(16) * 2 * np.pi / 16
cos_t = np.repeat(cos_nodes, 16)
phi = np.tile(phi_nodes, 8)
angle_w = np.repeat(cos_weights, 16) * 2 * np.pi / 16
sin_t = np.sqrt(1 - cos_t**2)
normal = np.array([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
sigma_n = np.einsum("ka,kij->aij", normal, pauli)
Y00 = np.full(len(phi), 1 / np.sqrt(4 * np.pi), dtype=complex)
Y10 = np.sqrt(3 / (4 * np.pi)) * cos_t + 0j
Y11 = -np.sqrt(3 / (8 * np.pi)) * sin_t * np.exp(1j * phi)
Y1m = -Y11.conj()
zero = np.zeros_like(Y00)


def pair(up, down):
    return np.stack([up, down], axis=1)


third, two_thirds = np.sqrt(1 / 3), np.sqrt(2 / 3)
s_angle = [pair(Y00, zero), pair(zero, Y00)]
half_angle = [-third * pair(-third * Y10, two_thirds * Y11),
              third * pair(-two_thirds * Y1m, third * Y10)]
three_angle = [two_thirds * pair(two_thirds * Y10, third * Y11),
               two_thirds * pair(third * Y1m, two_thirds * Y10)]
assert np.allclose(half_angle[0] + three_angle[0], pair(Y10, zero))
assert np.allclose(half_angle[1] + three_angle[1], pair(zero, Y10))

dirac_alpha = np.zeros((3, 4, 4), dtype=complex)
dirac_alpha[:, :2, 2:] = pauli
dirac_alpha[:, 2:, :2] = pauli
n_cross_alpha = np.cross(normal.T[:, :, None, None],
                         dirac_alpha[None], axis=1) if False else None
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
n_cross_alpha = np.einsum("kbm,ba,mij->kaij", levi, normal, dirac_alpha)
edm_operator = np.zeros((len(phi), 4, 4), dtype=complex)
edm_operator[:, 2:, 2:] = sigma_n
scalar_matrix = np.zeros((4, 4), dtype=complex)
scalar_matrix[:2, 2:] = 1j * np.eye(2)
scalar_matrix[2:, :2] = -1j * np.eye(2)


def gauss_interval(left, right, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return ((right - left) * nodes + right + left) / 2, \
        (right - left) * weights / 2


log_x, log_w = gauss_interval(-30, 0, 160)
x_parts, w_parts = [np.exp(log_x)], [np.exp(log_x) * log_w]
for edge in np.linspace(1, 301, 31)[:-1]:
    nodes, weights = gauss_interval(edge, edge + 10, 32)
    x_parts.append(nodes)
    w_parts.append(weights)
x_space, w_space = np.concatenate(x_parts), np.concatenate(w_parts)


def spinors(x, Z, a_s, a_p, half_scale=1.0, three_scale=1.0):
    states = []
    for spin in range(2):
        state = np.zeros((len(x), len(phi), 4), dtype=complex)
        waves = [(-1, a_s, s_angle[spin]),
                 (1, a_p * half_scale, half_angle[spin]),
                 (-2, a_p * three_scale, three_angle[spin])]
        for kappa, amplitude, angle in waves:
            P, Q = radial(kappa, x, Z)
            lower = -np.einsum("aij,aj->ai", sigma_n, angle)
            state[:, :, :2] += amplitude * P[:, None, None] * angle
            state[:, :, 2:] += 1j * amplitude * Q[:, None, None] * lower
        states.append(state)
    return states


def element(left, operator, right, radial_weight):
    acted = np.einsum("aij,raj->rai", operator, right)
    density = np.sum(left.conj() * acted, axis=2)
    return radial_weight @ density @ angle_w


def constants_by_quadrature(Z, g, R, a_s, a_p, half=1.0, three=1.0):
    up, down = spinors(x_space, Z, a_s, a_p, half, three)
    r = x_space**2 / (8 * Z)
    inverse_square = w_space * x_space / (4 * Z) / r**2
    t_z = alpha * element(up, n_cross_alpha[2], up, inverse_square).real
    t_x = alpha * element(up, n_cross_alpha[0], down, inverse_square).real
    parallel, perpendicular = 2 * g * mu_n * t_z, 2 * g * mu_n * t_x
    A = (parallel + 2 * perpendicular) / 3
    A_d = (parallel - perpendicular) / 3
    field = 2 * Z * element(up, edm_operator, up, inverse_square).real
    x_edge = np.sqrt(8 * Z * R)
    x_in = x_edge * np.exp(log_x)
    weight = x_in * log_w * x_in / (4 * Z) * 3 / (4 * np.pi * R**3)
    up, down = spinors(x_in, Z, a_s, a_p, half, three)
    alpha_y = np.broadcast_to(dirac_alpha[1], edm_operator.shape)
    scalar = np.broadcast_to(scalar_matrix, edm_operator.shape)
    W_a = np.sqrt(2) * fermi * element(up, alpha_y, down, weight).real
    W_S = np.sqrt(2) * fermi * Z * element(up, scalar, up, weight).real
    return A, A_d, abs(field), W_a, W_S


# Radial functions: differential equations and common outer envelope
Z, g_nuc = 56, 0.6
R_ang = 5e-5
R = R_ang / bohr
for kappa in (-1, 1, -2):
    for r in (0.003, 0.03, 0.3):
        h = 1e-4 * r
        P, Q = radial(kappa, np.sqrt(8 * Z * r), Z)
        P2, Q2 = radial(kappa, np.sqrt(8 * Z * (r + h)), Z)
        P1, Q1 = radial(kappa, np.sqrt(8 * Z * (r - h)), Z)
        rhs_P = -kappa * P / r + (2 * c + Z * alpha / r) * Q
        rhs_Q = kappa * Q / r - Z * alpha / r * P
        scale = (abs(P) + abs(Q)) / r + 2 * c * abs(Q)
        assert abs((P2 - P1) / (2 * h) - rhs_P) < 1e-5 * scale
        assert abs((Q2 - Q1) / (2 * h) - rhs_Q) < 1e-5 * scale
    x_far = np.linspace(3000, 3020, 4001)
    P_far, _ = radial(kappa, x_far, Z)
    envelope = x_far / np.sqrt(8 * Z) * np.sqrt(2 / (np.pi * x_far))
    # Finite x corrects the phase at order 1/x, the envelope at order 1/x^2.
    assert abs(np.max(np.abs(P_far / envelope)) - 1) < 0.003

light = coupling_factors(0.01)
assert np.allclose(light, (2 / 3, 0, 1 / 30), atol=1e-7)

# Full spinor integrals against the inferred mixing and P-odd constants
for charge, amp_s, amp_p in [(56, 0.7, 0.2), (56, 0.4, 0.6), (80, 0.8, 0.3)]:
    A0, D0, E0, Wa0, Ws0 = constants_by_quadrature(
        charge, g_nuc, R, amp_s, amp_p)
    inferred = mixing_from_couplings(A0, D0, g_nuc, charge)
    E1, Wa1, Ws1 = parity_constants(inferred, charge, R)
    assert abs(inferred / (amp_s * amp_p) - 1) < 1e-5
    assert abs(E1 / E0 - 1) < 1e-5
    # The closed contact factor keeps only the leading small-r term.
    assert abs(Wa1 / abs(Wa0) - 1) < 0.02
    assert abs(Ws1 / abs(Ws0) - 1) < 0.02

# Worked example
A_ev, D_ev = 1e-5, 1e-7
A, A_d = A_ev / hartree, D_ev / hartree
k_s, k_i, k_d = coupling_factors(Z)
rho = k_i / k_d
prefactor = 2 * g_nuc * mu_n * alpha**2 * Z
a_p = np.sqrt(A_d / (prefactor * k_d))
a_s = np.sqrt((A - rho * A_d) / (prefactor * k_s))
product = mixing_from_couplings(A, A_d, g_nuc, Z)
field, W_a, W_S = parity_constants(product, Z, R)
check = constants_by_quadrature(Z, g_nuc, R, a_s, a_p)
assert np.allclose(check[:3], (A, A_d, field), rtol=1e-5, atol=0)
plain_ratio = np.sqrt(A / (A - rho * A_d))
assert abs(plain_ratio - 1) < 0.01

# At fixed A, quadruple the dipolar coupling and test the new spinor
a_p4 = np.sqrt(4 * A_d / (prefactor * k_d))
a_s4 = np.sqrt((A - 4 * rho * A_d) / (prefactor * k_s))
four = constants_by_quadrature(Z, g_nuc, R, a_s4, a_p4)
assert np.allclose(four[:2], (A, 4 * A_d), rtol=1e-5, atol=0)
field_ratio = four[2] / check[2]
assert abs(field_ratio - 2) < 0.02

# Violate the pure-p_sigma composition and see the inference go wrong
bias = []
for half, three in [(1.2, 1.0), (1.0, 0.0)]:
    changed = constants_by_quadrature(Z, g_nuc, R, a_s, a_p, half, three)
    guess = mixing_from_couplings(changed[0], changed[1], g_nuc, Z)
    bias.append(parity_constants(guess, Z, R)[0] / changed[2])
assert all(abs(value - 1) > 0.01 for value in bias)


def screened_coefficients(energy):
    """P-odd integrals divided by sqrt(|h_s h_p1/2|), free of normalization."""
    q = 0.6 * Z**(1 / 3) / 0.8853

    def rates(log_r, y):
        r = np.exp(log_r)
        inside = r < R
        nuclear = -Z * (3 - (r / R)**2) / (2 * R) if inside else -Z / r
        V = nuclear + (Z - 1) * q * (2 + q * r) / (1 + q * r)**2
        electric = Z * r / R**3 if inside else Z / r**2
        electric -= (Z - 1) * q**2 * (3 + q * r) / (1 + q * r)**3
        Ps, Qs, Pp, Qp = y[:4]
        kinetic = (energy - V) / c
        density = 3 / (4 * np.pi * R**3) if inside else 0.0
        return [Ps + r * (2 * c + kinetic) * Qs,
                -Qs - r * kinetic * Ps,
                -Pp + r * (2 * c + kinetic) * Qp,
                Qp - r * kinetic * Pp,
                2 * Ps * Qs / r, 2 * Pp * Qp / r,
                r * electric * Qs * Qp,
                r * density * (Ps * Qp + Qs * Pp / 3),
                r * density * (Ps * Qp + Qs * Pp)]

    r0 = 1e-3 * R
    kinetic0 = (energy + 1.5 * Z / R - 2 * (Z - 1) * q) / c
    start = [r0, -kinetic0 * r0**2 / 3,
             (2 * c + kinetic0) * r0**2 / 3, r0, 0, 0, 0, 0, 0]
    solution = solve_ivp(rates, (np.log(r0), 0), start, method="DOP853",
                         rtol=1e-8, atol=1e-16, max_step=0.05)
    assert solution.success
    h_s, h_p, edm, anapole, scalar = solution.y[4:, -1]
    return np.abs([edm, anapole, scalar]) / np.sqrt(abs(h_s * h_p))


energies_ev = (-3.0, -8.0)
shallow = screened_coefficients(energies_ev[0] / hartree)
deep = screened_coefficients(energies_ev[1] / hartree)
energy_change = np.max(np.abs(deep / shallow - 1))
assert energy_change < 0.01
gamma_1 = root_gamma(1, Z)
G = gamma_1 * (4 * gamma_1**2 - 1)
contact = contact_density(Z, R) * G / (np.sqrt(3) * Z)
closed = np.array([alpha * Z**2 / np.sqrt(3),
                   contact * (2 * gamma_1 + 1) / 3, contact * gamma_1])
screen_ratio = shallow / closed
# Screening and nuclear size are omitted physics, not rounding errors.
assert np.all(np.abs(screen_ratio - 1) < 0.3)

print(f"nuclear charge Z = {Z} (dimensionless)")
print(f"nuclear g factor = {g_nuc:.3f} (dimensionless)")
print(f"nuclear radius = {R_ang:.3e} angstrom")
print(f"isotropic coupling A = {A_ev:.4e} eV")
print(f"dipolar coupling A_d = {D_ev:.4e} eV")
print(f"gamma for j=1/2 = {gamma_1:.6f} (dimensionless)")
print(f"k_s = {k_s:.6f} (dimensionless)")
print(f"k_i = {k_i:.6f} (dimensionless)")
print(f"k_d = {k_d:.6f} (dimensionless)")
print(f"rho = {rho:.6f} (dimensionless)")
print(f"s amplitude a_s = {a_s / bohr:.6f} angstrom^-1")
print(f"p amplitude a_p = {a_p / bohr:.6f} angstrom^-1")
print(f"mixing product = {product / bohr**2:.6f} angstrom^-2")
print(f"plain/corrected root = {plain_ratio:.6f} (dimensionless)")
field_ev = field * hartree / bohr
print(f"effective field = {field_ev:.4f} eV/(e angstrom)")
print(f"effective field converted = {field_ev / 10:.4f} GV/cm")
hertz = const.e / const.h
print(f"|W_a| = {W_a * hartree:.5e} eV")
print(f"|W_a| converted = {W_a * hartree * hertz:.3f} Hz")
print(f"|W_S| = {W_S * hartree:.5e} eV")
print(f"|W_S| converted = {W_S * hartree * hertz:.3f} Hz")
print(f"field ratio for 4 A_d = {field_ratio:.6f} (dimensionless)")
print(f"inferred/true field, p1/2 x 1.2 = {bias[0]:.5f} (dimensionless)")
print(f"inferred/true field, no p3/2 = {bias[1]:.5f} (dimensionless)")
print(f"screening-test energies = {energies_ev[0]}, {energies_ev[1]} eV")
print(f"largest coefficient change inside one bohr = {100 * energy_change:.5f} percent")
print(f"screened/closed EDM factor = {screen_ratio[0]:.5f} (dimensionless)")
print(f"screened/closed W_a factor = {screen_ratio[1]:.5f} (dimensionless)")
print(f"screened/closed W_S factor = {screen_ratio[2]:.5f} (dimensionless)")
print("all assertions hold")
```

Printed output:

```
nuclear charge Z = 56 (dimensionless)
nuclear g factor = 0.600 (dimensionless)
nuclear radius = 5.000e-05 angstrom
isotropic coupling A = 1.0000e-05 eV
dipolar coupling A_d = 1.0000e-07 eV
gamma for j=1/2 = 0.912690 (dimensionless)
k_s = 0.939670 (dimensionless)
k_i = -0.008597 (dimensionless)
k_d = 0.052397 (dimensionless)
rho = -0.164082 (dimensionless)
s amplitude a_s = 1.198151 angstrom^-1
p amplitude a_p = 0.506978 angstrom^-1
mixing product = 0.607435 angstrom^-2
plain/corrected root = 0.999181 (dimensionless)
effective field = 88.7547 eV/(e angstrom)
effective field converted = 8.8755 GV/cm
|W_a| = 9.22926e-13 eV
|W_a| converted = 223.163 Hz
|W_S| = 5.00867e-11 eV
|W_S| converted = 12110.919 Hz
field ratio for 4 A_d = 2.004908 (dimensionless)
inferred/true field, p1/2 x 1.2 = 1.03897 (dimensionless)
inferred/true field, no p3/2 = 1.15000 (dimensionless)
screening-test energies = -3.0, -8.0 eV
largest coefficient change inside one bohr = 0.01138 percent
screened/closed EDM factor = 0.91970 (dimensionless)
screened/closed W_a factor = 0.88811 (dimensionless)
screened/closed W_S factor = 0.90430 (dimensionless)
all assertions hold
```
